# Long-time Fano factor of capture counts for a two-state trap: a program that tests the result

```python
"""
Capture counts of a two-state oxide trap.
Result under test: for mean capture time tc (empty trap) and mean emission
time te (filled trap), both exponentially distributed, the number N of captures
in a long window has Var N / <N> = (tc^2 + te^2)/(tc + te)^2, in [1/2, 1).
Symbols: L = generator of the master equation (columns = from, rows = to),
J = the part of L that carries counted captures, F = Fano factor Var N / <N>.
State 0 is empty, state 1 is filled. Times are in ms, rates in 1/ms.
"""
import numpy as np
from scipy.linalg import expm
from scipy.constants import k as k_joule, e as charge


def generator(size, moves):
    """Build L and J from (from, to, rate, counted) entries."""
    L, J = np.zeros((size, size)), np.zeros((size, size))
    for start, end, rate, counted in moves:
        L[end, start] += rate
        L[start, start] -= rate
        if counted:
            J[end, start] += rate
    return L, J


def single_trap(tc, te):
    return generator(2, [(0, 1, 1 / tc, True), (1, 0, 1 / te, False)])


def stationary(L):
    n = len(L)
    rhs = np.append(np.zeros(n), 1.0)
    return np.linalg.lstsq(np.vstack([L, np.ones(n)]), rhs, rcond=None)[0]


def count_moments(L, J, start, t):
    """Mean and variance of N from the moment equations of the counts."""
    n = len(L)
    Z = np.zeros((n, n))
    M = np.block([[L, Z, Z], [J, L, Z], [J, 2 * J, L]])
    v = expm(M * t) @ np.concatenate([start, np.zeros(2 * n)])
    mean, second = v[n:2 * n].sum(), v[2 * n:].sum()
    return mean, second - mean**2


def long_fano(L, J, t):
    """Growth of variance over growth of mean, after transients have died."""
    p = stationary(L)
    m1, v1 = count_moments(L, J, p, t)
    m2, v2 = count_moments(L, J, p, 2 * t)
    return (v2 - v1) / (m2 - m1)


def fano_formula(tc, te):
    return (tc**2 + te**2) / (tc + te)**2


def window_formula(tc, te, t):
    s, r = 1 / tc + 1 / te, 1 / (tc + te)
    return 1 - 2 * r / s * (1 - (1 - np.exp(-s * t)) / (s * t))


def mean_var(prob):
    n = np.arange(len(prob))
    mean = prob @ n
    return mean, prob @ (n - mean)**2


# Example values
tc, te = 30.0, 10.0
window = 1.0e4
temperature = 300.0
kT = k_joule * temperature / charge
s = 1 / tc + 1 / te
rate = 1 / (tc + te)
F = fano_formula(tc, te)
L, J = single_trap(tc, te)
p_stat = stationary(L)

print(f"Mean capture time tc = {tc:.0f} ms, emission time te = {te:.0f} ms")
print(f"Window = {window / 1000:.0f} s, temperature = {temperature:.0f} K")
print(f"Stationary filled probability = {p_stat[1]:.4f}")
print(f"Capture rate = {1000 * rate:.2f} per s")
print(f"Mean count per window = {rate * window:.1f}")
print(f"Relaxation time 1/(1/tc+1/te) = {1 / s:.2f} ms")

# Full count distribution from the count-resolved master equation
levels = 61
big = np.kron(np.eye(levels), L - J) + np.kron(np.eye(levels, k=-1), J)
first = np.zeros(levels)
first[0] = 1
for t in (5.0, 40.0, 400.0):
    full = expm(big * t) @ np.kron(first, p_stat)
    prob = full.reshape(levels, 2).sum(axis=1)
    assert abs(prob.sum() - 1) < 1e-9
    mean, var = mean_var(prob)
    assert abs(mean - rate * t) < 1e-7
    assert abs(var / mean - window_formula(tc, te, t)) < 1e-7
    m, v = count_moments(L, J, p_stat, t)
    assert abs(m - mean) < 1e-7 and abs(v - var) < 1e-6
    print(f"Fano factor, window {t:.0f} ms = {var / mean:.4f}")

mean_w, var_w = count_moments(L, J, p_stat, window)
assert abs(var_w / mean_w - window_formula(tc, te, window)) < 1e-6
F_numeric = long_fano(L, J, 2000.0)
assert abs(F_numeric - F) < 1e-6
print(f"Fano factor, window 10 s = {var_w / mean_w:.5f}")
print(f"Fano factor, long-time limit = {F_numeric:.5f}")
print(f"Standard deviation of count in 10 s = {np.sqrt(var_w):.2f}")
print(f"Poisson standard deviation in 10 s = {np.sqrt(mean_w):.2f}")

# The start changes the variance only by a bounded amount
for name, start in (("empty", np.array([1., 0.])),
                    ("filled", np.array([0., 1.]))):
    delta = (start[0] - p_stat[0]) / tc
    m, v = count_moments(L, J, start, 20.0)
    assert abs(m - rate * 20 - delta / s * (1 - np.exp(-s * 20))) < 1e-9
    shifts = [count_moments(L, J, start, t)[1]
              - count_moments(L, J, p_stat, t)[1] for t in (1000., 2000.)]
    assert abs(shifts[0] - shifts[1]) < 1e-5
    print(f"Variance shift at long time, {name} start = {shifts[1]:.4f}")

# Bounds and dependence on the trap level, at fixed tc + te = 40 ms
for offset in (-0.1, -0.05, 0.0, 0.025, 0.05, 0.1):
    ratio = np.exp(offset / kT)
    tc_i, te_i = 40 * ratio / (1 + ratio), 40 / (1 + ratio)
    value = long_fano(*single_trap(tc_i, te_i), 2000.0)
    assert abs(value - fano_formula(tc_i, te_i)) < 1e-6
    assert abs(value - 0.5 - 0.5 * np.tanh(offset / (2 * kT))**2) < 1e-6
    assert 0.5 - 1e-6 < value < 1
    if offset >= 0:
        print(f"Level offset {1000 * offset:.0f} meV: F = {value:.4f}")
print(f"kT = {1000 * kT:.2f} meV")
print(f"Example's effective offset = {1000 * kT * np.log(tc / te):.1f} meV")
print(f"Twofold degeneracy would shift it by {1000 * kT * np.log(2):.1f} meV")

# Simulated trajectory cut into 10 s windows
rng = np.random.default_rng(7)
windows = 20000
cycles = int(1.02 * windows * window * rate)
filled = rng.exponential(te, cycles)
captures = np.cumsum(rng.exponential(tc, cycles) + filled) - filled
assert captures[-1] > windows * window
captures = captures[captures < windows * window]
counts = np.bincount((captures // window).astype(int), minlength=windows)
F_sim = counts.var(ddof=1) / counts.mean()
assert abs(F_sim / F - 1) < 0.04  # four standard errors of a variance
groups = counts.reshape(-1, 100)
scatter = (groups.var(axis=1, ddof=1) / groups.mean(axis=1)).std(ddof=1)
expected_scatter = F * np.sqrt(2 / 99)
assert abs(scatter / expected_scatter - 1) < 0.2  # 200 groups: 5% error
print(f"Simulated F from {windows} windows = {F_sim:.3f}")
print(f"Scatter of F from 100 windows, estimate = {expected_scatter:.3f}")
print(f"Scatter of F from 100 windows, simulated = {scatter:.3f}")


def trap_pair(times_a, times_b, slowing, count_both):
    """Two traps; a filled trap divides the other's capture rate by slowing."""
    moves = []
    for a in (0, 1):
        for b in (0, 1):
            here = 2 * a + b
            rate_a = 1 / times_a[a] / (slowing if a == 0 and b == 1 else 1)
            rate_b = 1 / times_b[b] / (slowing if b == 0 and a == 1 else 1)
            moves.append((here, 2 * (1 - a) + b, rate_a, a == 0))
            moves.append((here, 2 * a + 1 - b, rate_b,
                          b == 0 and count_both))
    return generator(4, moves)


# Independent traps: rate-weighted mean of the Fano factors
second = (20.0, 20.0)
F_pair = long_fano(*trap_pair((tc, te), second, 1.0, True), 2000.0)
rate_2 = 1 / sum(second)
weighted = (rate * F + rate_2 * fano_formula(*second)) / (rate + rate_2)
assert abs(F_pair - weighted) < 1e-6
print(f"Second independent trap: tc = te = {second[0]:.0f} ms")
print(f"F of all captures of both traps = {F_pair:.4f}")

# Neglected effect: sampling of the record
sample = 1.0
step = expm(L * sample)
seen = np.array([[0, 0], [step[1, 0], 0]])
dist = np.zeros((120, 2))
dist[0] = p_stat
saved = []
for i in range(1, 801):
    new = dist @ (step - seen).T
    new[1:] += dist[:-1] @ seen.T
    dist = new
    if i in (400, 800):
        saved.append(mean_var(dist.sum(axis=1)))
seen_per_sample = (saved[1][0] - saved[0][0]) / 400
F_sampled = (saved[1][1] - saved[0][1]) / (saved[1][0] - saved[0][0])
q = (1 - np.exp(-s * sample)) / (s * tc)
p = (1 - np.exp(-s * sample)) / (s * te)
geometric = ((1 - q) / q**2 + (1 - p) / p**2) / (1 / q + 1 / p)**2
assert abs(F_sampled - geometric) < 1e-7
assert abs(F_sampled - (F - seen_per_sample)) < 1e-7
print(f"Sampling interval = {sample:.0f} ms")
print(f"Captures seen per sample = {seen_per_sample:.5f}")
print(f"Fraction of captures missed = {1 - seen_per_sample / rate:.4f}")
print(f"F of the sampled record = {F_sampled:.4f}")


# Neglected effect: one-way hidden steps within a dwell
def step_ring(steps):
    n = len(steps)
    return generator(n, [(i, (i + 1) % n, 1 / t, i == 0)
                         for i, t in enumerate(steps)])


for label, steps in (("capture = 27 ms + 3 ms steps", (27., 3., 10.)),
                     ("both dwells in two equal steps", (15., 15., 5., 5.))):
    value = long_fano(*step_ring(steps), 2000.0)
    assert abs(value - sum(t**2 for t in steps) / sum(steps)**2) < 1e-6
    print(f"F with {label} = {value:.4f}")
assert value < 0.5

# Neglected effect: temperature differs between windows
activation, spread = 0.5, 0.1
means, variances = [], []
for T in (temperature - spread, temperature + spread):
    factor = np.exp(activation * charge / k_joule * (1 / T - 1 / temperature))
    warm = single_trap(tc * factor, te * factor)
    m, v = count_moments(*warm, stationary(warm[0]), window)
    means.append(m)
    variances.append(v)
F_thermal = (np.mean(variances) + np.var(means)) / np.mean(means)
sensitivity = activation / (kT * temperature)
added = rate * window * (sensitivity * spread)**2
assert abs((F_thermal - var_w / mean_w) / added - 1) < 0.02
print(f"Activation energy = {activation:.1f} eV, spread = +-{spread:.1f} K")
print(f"Relative rate change per kelvin = {sensitivity:.4f} per K")
print(f"F in 10 s windows with this spread = {F_thermal:.4f}")

# Neglected effect: slow neighbour that halves the capture rate when filled
slow, slowing = 1000.0, 2.0
F_uncoupled = long_fano(*trap_pair((tc, te), (slow, slow), 1.0, False), 1e4)
assert abs(F_uncoupled - F) < 1e-5
F_coupled = long_fano(*trap_pair((tc, te), (slow, slow), slowing, False), 1e4)
# Slow-switching estimate: average of F plus noise of the modulated rate
r_empty, r_filled = rate, 1 / (slowing * tc + te)
neighbour_capture = (p_stat[0] + p_stat[1] / slowing) / slow
switching = neighbour_capture + 1 / slow
w = neighbour_capture / switching
r_mean = (1 - w) * r_empty + w * r_filled
own = ((1 - w) * r_empty * F
       + w * r_filled * fano_formula(slowing * tc, te)) / r_mean
modulation = 2 * w * (1 - w) * (r_empty - r_filled)**2 / switching / r_mean
assert abs(F_coupled / (own + modulation) - 1) < 0.05  # finite time ratio
assert F_coupled > 1
print(f"Slow neighbour: tc = te = {slow:.0f} ms, slowing factor {slowing:.0f}")
print(f"Capture rate, neighbour empty = {1000 * r_empty:.2f} per s")
print(f"Capture rate, neighbour filled = {1000 * r_filled:.2f} per s")
print(f"Estimate: own part {own:.3f} + modulation part {modulation:.3f}")
print(f"F with coupled slow neighbour = {F_coupled:.3f}")

print("PASS")
```

Printed output:

```
Mean capture time tc = 30 ms, emission time te = 10 ms
Window = 10 s, temperature = 300 K
Stationary filled probability = 0.2500
Capture rate = 25.00 per s
Mean count per window = 250.0
Relaxation time 1/(1/tc+1/te) = 7.50 ms
Fano factor, window 5 ms = 0.8987
Fano factor, window 40 ms = 0.6950
Fano factor, window 400 ms = 0.6320
Fano factor, window 10 s = 0.62528
Fano factor, long-time limit = 0.62500
Standard deviation of count in 10 s = 12.50
Poisson standard deviation in 10 s = 15.81
Variance shift at long time, empty start = 0.0117
Variance shift at long time, filled start = -0.0820
Level offset 0 meV: F = 0.5000
Level offset 25 meV: F = 0.6008
Level offset 50 meV: F = 0.7793
Level offset 100 meV: F = 0.9599
kT = 25.85 meV
Example's effective offset = 28.4 meV
Twofold degeneracy would shift it by 17.9 meV
Simulated F from 20000 windows = 0.622
Scatter of F from 100 windows, estimate = 0.089
Scatter of F from 100 windows, simulated = 0.097
Second independent trap: tc = te = 20 ms
F of all captures of both traps = 0.5625
Sampling interval = 1 ms
Captures seen per sample = 0.02341
Fraction of captures missed = 0.0638
F of the sampled record = 0.6016
F with capture = 27 ms + 3 ms steps = 0.5238
F with both dwells in two equal steps = 0.3125
Activation energy = 0.5 eV, spread = +-0.1 K
Relative rate change per kelvin = 0.0645 per K
F in 10 s windows with this spread = 0.6357
Slow neighbour: tc = te = 1000 ms, slowing factor 2
Capture rate, neighbour empty = 25.00 per s
Capture rate, neighbour filled = 14.29 per s
Estimate: own part 0.668 + modulation part 1.524
F with coupled slow neighbour = 2.207
PASS
```
